# Why D2 and D3 overestimate dispersion for the sodium cation: a numerical check

```python
"""Result under test: D2 and D3 assign Na+ a much too large C6 coefficient,
because D2 has one value per element and D3 averages over a free-atom and a
hydride reference, neither of which is the closed-shell cation.
alpha(i w): isotropic dipole polarizability at imaginary frequency i w.
C6: coefficient in E = -C6/R^6.  CN: D3 coordination number.
Atomic units are used unless a name or label says otherwise.
Dynamic response: time-dependent Hartree-Fock (TDHF), all electrons.
Static reference values: finite-field MP2, with 1s uncorrelated.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, block_diag
from pyscf import gto, scf, mp, ao2mo, lib

lib.num_threads(1)
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE_J = const.physical_constants["Hartree energy"][0]


def shells(l, smallest, count):
    return [[l, [smallest * 3.0**k, 1.0]] for k in range(count)]


BASIS = {
    "Na": shells(0, 0.012, 13) + shells(1, 0.012, 9) + shells(2, 0.06, 5),
    "H": shells(0, 0.025, 8) + shells(1, 0.03, 5),
}


def molecule(atoms, charge=0, spin=0):
    symbols = {a[0] for a in atoms}
    return gto.M(atom=atoms, unit="Bohr", charge=charge, spin=spin,
                 basis={s: BASIS[s] for s in symbols}, verbose=0)


def hartree_fock(mol, field=0.0, guess=None):
    # The explicit UHF class also gives proper Fock energies for one electron.
    mf = scf.uhf.UHF(mol) if mol.spin else scf.hf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-7
    mf.max_cycle = 100
    if field:
        h = mf.get_hcore() + field * mol.intor("int1e_r")[2]
        mf.get_hcore = lambda *args: h
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def mp2_energy(mf):
    solver = mp.MP2(mf, frozen=1)
    correlation = solver.kernel(with_t2=False)[0]
    return mf.e_tot + correlation


class Response:
    """TDHF response; first_occupied > 0 freezes lower occupied orbitals.
    Closed shells use one spin-adapted block that stands for both spins.
    """

    def __init__(self, mf, first_occupied=0):
        coeff, energy, occ = map(np.asarray,
                                 (mf.mo_coeff, mf.mo_energy, mf.mo_occ))
        copies = 1
        if coeff.ndim == 2:
            copies = 2
            coeff, energy, occ = [coeff], [energy], [occ]
        position = mf.mol.intor("int1e_r")
        spaces, gaps, dipoles = [], [], []
        for c, e, n in zip(coeff, energy, occ):
            io = np.where(n > 0)[0][first_occupied:]
            iv = np.where(n == 0)[0]
            if len(io) == 0:
                continue
            o, v = c[:, io], c[:, iv]
            spaces.append((o, v))
            gaps.append((e[iv][None, :] - e[io][:, None]).ravel())
            dipoles.append(np.array([(o.T @ r @ v).ravel()
                                     for r in position]).T)
        plus_diag, minus_diag, coulomb = [], [], []
        for s, (o, v) in enumerate(spaces):
            no, nv = o.shape[1], v.shape[1]
            size = no * nv
            row = []
            for t, (p, q) in enumerate(spaces):
                ovov = ao2mo.general(mf._eri, (o, v, p, q), compact=False)
                row.append(2 * copies * ovov.reshape(size, -1))
                if s == t:
                    swap = ovov.reshape(no, nv, no, nv)
                    swap = swap.transpose(0, 3, 2, 1).reshape(size, size)
            oovv = ao2mo.general(mf._eri, (o, o, v, v), compact=False)
            direct = oovv.reshape(no, no, nv, nv)
            direct = direct.transpose(0, 2, 1, 3).reshape(size, size)
            plus_diag.append(np.diag(gaps[s]) - direct - swap)
            minus_diag.append(np.diag(gaps[s]) - direct + swap)
            coulomb.append(row)
        self.plus = block_diag(*plus_diag) + np.block(coulomb)
        self.minus = block_diag(*minus_diag)
        self.dipole = np.vstack(dipoles)
        self.factor = 2 * copies / 3
        val, vec = eigh(self.minus)
        assert val[0] > 0
        root = (vec * np.sqrt(val)) @ vec.T
        w2, modes = eigh(root @ self.plus @ root)
        assert w2[0] > 0
        self.w = np.sqrt(w2)
        moments = modes.T @ (root @ self.dipole)
        self.f = self.factor * np.sum(moments**2, axis=1)

    def alpha(self, freq):
        freq = np.atleast_1d(freq)
        return np.sum(self.f / (self.w**2 + freq[:, None]**2), axis=1)

    def alpha_by_solving(self, freqs):
        inverse = np.linalg.inv(self.minus)
        out = []
        for freq in freqs:
            x = np.linalg.solve(self.plus + freq**2 * inverse, self.dipole)
            out.append(self.factor * np.sum(x * self.dipole))
        return np.array(out)


nodes, gauss = np.polynomial.legendre.leggauss(24)
freqs = 0.5 * (1 + nodes) / (1 - nodes)
freq_weights = gauss / (1 - nodes)**2


def c6(alpha_a, alpha_b):
    return 3 / np.pi * np.sum(freq_weights * alpha_a * alpha_b)


def c6_from_poles(a, b):
    wa, wb = a.w[:, None], b.w[None, :]
    return 1.5 * np.sum(a.f[:, None] * b.f / (wa * wb * (wa + wb)))


# Free atom and cation: static values from energies in a uniform field.
origin = (0.0, 0.0, 0.0)
static_hf, static_mp2, resp = {}, {}, {}
for name, charge, spin, field in (("Na", 0, 1, 0.001), ("Na+", 1, 0, 0.01)):
    mol = molecule([("Na", origin)], charge, spin)
    free = hartree_fock(mol)
    dressed = hartree_fock(mol, field, free.make_rdm1())
    static_hf[name] = 2 * (free.e_tot - dressed.e_tot) / field**2
    static_mp2[name] = 2 * (mp2_energy(free) - mp2_energy(dressed)) / field**2
    resp[name] = Response(free)
    assert abs(resp[name].alpha(0)[0] / static_hf[name] - 1) < 0.01
assert static_mp2["Na"] / static_mp2["Na+"] > 100

# Hydrogen partner and the molecules that define the D3 hydride reference.
h_mol = molecule([("H", origin)], spin=1)
resp["H"] = Response(hartree_fock(h_mol))
assert abs(resp["H"].alpha(0)[0] - 4.5) < 0.045
bond_nah_ang, bond_h2_ang = 1.89, 0.74
bond_nah = bond_nah_ang / BOHR_ANG
nah = hartree_fock(molecule([("Na", origin), ("H", (0, 0, bond_nah))]))
h2 = hartree_fock(molecule([("H", origin),
                            ("H", (0, 0, bond_h2_ang / BOHR_ANG))]))
resp["NaH"], resp["H2"] = Response(nah), Response(h2)
a0 = {name: r.alpha(0)[0] for name, r in resp.items()}
dyn = {name: r.alpha(freqs) for name, r in resp.items()}
dyn["ref"] = dyn["NaH"] - dyn["H2"] / 2
a0["ref"] = a0["NaH"] - a0["H2"] / 2

# Casimir-Polder quadrature with linear solves against the double pole sum.
for name in ("Na", "Na+"):
    solved = resp[name].alpha_by_solving(freqs)
    pole_sum = c6_from_poles(resp[name], resp[name])
    assert abs(c6(solved, solved) / pole_sum - 1) < 1e-4
like = {name: c6(dyn[name], dyn[name]) for name in ("Na", "Na+", "H", "ref")}
with_h = {name: c6(dyn[name], dyn["H"]) for name in ("Na", "Na+", "ref")}

# One low resonance dominates Na; London's form explains mixed pairs.
na = resp["Na"]
peak = na.w[np.argmax(na.f / na.w**2)]
near = abs(na.w - peak) < 1e-5
resonance_share = np.sum(na.f[near] / na.w[near]**2) / a0["Na"]
assert resonance_share > 0.9
w_eff = {n: 4 * like[n] / (3 * a0[n]**2) for n in ("Na", "Na+", "H")}
london = {}
for name in ("Na", "Na+"):
    wa, wb = w_eff[name], w_eff["H"]
    london[name] = 1.5 * a0[name] * a0["H"] * wa * wb / (wa + wb)
    assert abs(london[name] / with_h[name] - 1) < 0.08

# The hydride response comes from the valence pair, centred near H.
valence_share = Response(nah, first_occupied=5).alpha(0)[0] / a0["NaH"]
pair = nah.mo_coeff[:, 5]
centroid = pair @ nah.mol.intor("int1e_r")[2] @ pair / bond_nah
assert valence_share > 0.9 and centroid > 0.7
assert like["ref"] > 20 * like["Na+"]

# D3 geometry rule: scaled covalent radii in angstrom and its constants.
radius_na, radius_h = 1.40, 0.32


def coordination(distance_ang):
    ratio = 4 / 3 * (radius_na + radius_h) / distance_ang
    return 1 / (1 + np.exp(-16 * (ratio - 1)))


cn_ref = np.array([0.0, coordination(bond_nah_ang)])
references = [dyn["Na"], dyn["ref"]]
table = np.array([[c6(a, b) for b in references] for a in references])


def d3_like_pair(cn):
    distance2 = (cn - cn_ref)**2
    weight = np.exp(-4 * (distance2[:, None] + distance2[None, :]))
    return np.sum(weight * table) / np.sum(weight)


def atom_weight(cn):
    return 1 / (1 + np.exp(4 * cn_ref[1] * (2 * cn - cn_ref[1])))


cn_values = (0.0, 0.5, 1.0, 2.0, 6.0)
interpolated = []
for cn in cn_values:
    share = atom_weight(cn)
    average = share * dyn["Na"] + (1 - share) * dyn["ref"]
    value = d3_like_pair(cn)
    assert abs(value / c6(average, average) - 1) < 1e-9
    assert value > 20 * like["Na+"]
    interpolated.append(value)
needed_weight = (a0["Na+"] - a0["ref"]) / (a0["Na"] - a0["ref"])
assert needed_weight < 0

# D2 element parameters, defined in J nm^6/mol.
d2_na, d2_h = 5.71, 0.14
to_au = (10 / BOHR_ANG)**6 / (const.N_A * HARTREE_J)
d2_like, d2_with_h = d2_na * to_au, np.sqrt(d2_na * d2_h) * to_au
assert d2_like > 20 * like["Na+"] and d2_with_h > 2 * with_h["Na+"]

# Induction law: H beside a distant negative unit charge.
# A negative charge avoids electron capture; the leading law is even in charge.
far = 12.0
overlap = h_mol.intor("int1e_ovlp")
core = h_mol.intor("int1e_kin") + h_mol.intor("int1e_nuc")
with h_mol.with_rinv_origin((0, 0, far)):
    repulsion = h_mol.intor("int1e_rinv")
shift = (eigh(core + repulsion, overlap, eigvals_only=True)[0] - 1 / far
         - eigh(core, overlap, eigvals_only=True)[0])
assert abs(shift / (-a0["H"] / (2 * far**4)) - 1) < 0.06

# Undamped energies for Na+...H, with the free-atom response of H.
distance = 8.0
cn_pair = coordination(distance * BOHR_ANG)
share = atom_weight(cn_pair)
d3_with_h = share * with_h["Na"] + (1 - share) * with_h["ref"]
milli = 1000 / distance**6
induction = -1000 * a0["H"] / (2 * distance**4)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


for name in ("Na", "Na+"):
    show(f"MP2 static alpha {name}", static_mp2[name], "bohr^3")
show("MP2 alpha ratio Na/Na+", static_mp2["Na"] / static_mp2["Na+"])
for name in ("Na", "Na+", "H", "NaH", "H2"):
    show(f"TDHF static alpha {name}", a0[name], "bohr^3")
show("Hydride-reference alpha for Na", a0["ref"], "bohr^3")
for name in ("Na", "Na+", "H"):
    show(f"TDHF C6 {name}-{name}", like[name], "Eh bohr^6")
    show(f"Effective energy {name}", w_eff[name], "Eh")
show("C6 ratio Na-Na / Na+-Na+", like["Na"] / like["Na+"])
show("Na main resonance energy", peak, "Eh")
show("Its share of Na alpha", 100 * resonance_share, "%")
for name in ("Na", "Na+"):
    show(f"TDHF C6 {name}-H", with_h[name], "Eh bohr^6")
    show(f"London C6 {name}-H", london[name], "Eh bohr^6")
show("C6 ratio Na-H / Na+-H", with_h["Na"] / with_h["Na+"])
show("NaH bond length used", bond_nah_ang, "angstrom")
show("H2 bond length used", bond_h2_ang, "angstrom")
show("Hydride-reference CN", cn_ref[1])
show("Valence-only share of NaH alpha", 100 * valence_share, "%")
show("Valence centroid, Na=0 and H=1", centroid)
show("Hydride-reference C6 Na-Na", like["ref"], "Eh bohr^6")
show("Hydride-reference C6 / Na+-Na+ C6", like["ref"] / like["Na+"])
for cn, value in zip(cn_values, interpolated):
    show(f"D3-type C6 Na-Na at CN={cn:g}", value, "Eh bohr^6")
show("Free-atom weight at CN=0", atom_weight(0.0))
show("Free-atom weight needed for Na+ alpha", needed_weight)
show("D2 parameter Na", d2_na, "J nm^6/mol")
show("D2 parameter H", d2_h, "J nm^6/mol")
show("D2 C6 Na-Na", d2_like, "Eh bohr^6")
show("D2 C6 / Na+-Na+ C6", d2_like / like["Na+"])
show("D2 C6 Na-H", d2_with_h, "Eh bohr^6")
show("Example Na+...H distance", distance, "bohr")
show("CN at that distance", cn_pair)
show("D3-type C6 Na-H there", d3_with_h, "Eh bohr^6")
show("Induction energy", induction, "mEh")
show("Dispersion, true-ion C6", -with_h["Na+"] * milli, "mEh")
show("Dispersion, D2 C6 undamped", -d2_with_h * milli, "mEh")
show("Dispersion, D3-type C6 undamped", -d3_with_h * milli, "mEh")
print("no test failed")
```

It prints:

```
MP2 static alpha Na: 166.5 bohr^3
MP2 static alpha Na+: 1.003 bohr^3
MP2 alpha ratio Na/Na+: 166
TDHF static alpha Na: 190.3 bohr^3
TDHF static alpha Na+: 0.9441 bohr^3
TDHF static alpha H: 4.507 bohr^3
TDHF static alpha NaH: 34.06 bohr^3
TDHF static alpha H2: 5.218 bohr^3
Hydride-reference alpha for Na: 31.45 bohr^3
TDHF C6 Na-Na: 1972 Eh bohr^6
Effective energy Na: 0.07259 Eh
TDHF C6 Na+-Na+: 1.517 Eh bohr^6
Effective energy Na+: 2.268 Eh
TDHF C6 H-H: 6.519 Eh bohr^6
Effective energy H: 0.4279 Eh
C6 ratio Na-Na / Na+-Na+: 1300
Na main resonance energy: 0.07164 Eh
Its share of Na alpha: 99.05 %
TDHF C6 Na-H: 81 Eh bohr^6
London C6 Na-H: 79.84 Eh bohr^6
TDHF C6 Na+-H: 2.318 Eh bohr^6
London C6 Na+-H: 2.298 Eh bohr^6
C6 ratio Na-H / Na+-H: 34.95
NaH bond length used: 1.89 angstrom
H2 bond length used: 0.74 angstrom
Hydride-reference CN: 0.9682
Valence-only share of NaH alpha: 98.73 %
Valence centroid, Na=0 and H=1: 0.8919
Hydride-reference C6 Na-Na: 145 Eh bohr^6
Hydride-reference C6 / Na+-Na+ C6: 95.6
D3-type C6 Na-Na at CN=0: 1903 Eh bohr^6
D3-type C6 Na-Na at CN=0.5: 711.4 Eh bohr^6
D3-type C6 Na-Na at CN=1: 157.3 Eh bohr^6
D3-type C6 Na-Na at CN=2: 145 Eh bohr^6
D3-type C6 Na-Na at CN=6: 145 Eh bohr^6
Free-atom weight at CN=0: 0.977
Free-atom weight needed for Na+ alpha: -0.1921
D2 parameter Na: 5.71 J nm^6/mol
D2 parameter H: 0.14 J nm^6/mol
D2 C6 Na-Na: 99.04 Eh bohr^6
D2 C6 / Na+-Na+ C6: 65.31
D2 C6 Na-H: 15.51 Eh bohr^6
Example Na+...H distance: 8 bohr
CN at that distance: 0.0006535
D3-type C6 Na-H there: 79.79 Eh bohr^6
Induction energy: -0.5502 mEh
Dispersion, true-ion C6: -0.008841 mEh
Dispersion, D2 C6 undamped: -0.05916 mEh
Dispersion, D3-type C6 undamped: -0.3044 mEh
no test failed
```
